\section{Tilted halo implants: limits and scaling}

A halo implant has to enter beside the gate and come to rest partly beneath it. Tilt moves the ions sideways, but it also lengthens the shadow of any neighbouring mask. This page gives both effects, their limits and the tilts at which one regime gives way to another.

\subsection{Premises and results}

The tilt $\theta$ is measured from the surface normal, in radians inside formulas, with $0\le\theta<\pi/2$. The wafer is flat, with depth $z$ positive into it. The gate edge stands at $x=0$, with the gate at $x>0$. A parallel mask edge of height $h$ stands at $x=-S$. The beam is parallel, lies in the plane perpendicular to both edges, and travels from the mask towards the gate. The mask is opaque.

Ions stop independently in a uniform amorphous medium, without channelling. For the moments this medium is taken as unbounded. Along the beam the stopping distance $u$ has mean $R_p$ and standard deviation $\Delta R_p$. The transverse displacement $v$ in the plane of incidence has standard deviation $\Delta R_t$. Rotational symmetry about the beam makes $\langle v\rangle$ and the covariance of $u$ and $v$ vanish. Relative to the entry point,
\begin{equation}
z=u\cos\theta-v\sin\theta,\qquad x=u\sin\theta+v\cos\theta .
\end{equation}
Averaging gives
\begin{equation}
\langle z\rangle=R_p\cos\theta,\qquad \langle x\rangle=R_p\sin\theta,
\end{equation}
\begin{equation}
\sigma_z=\sqrt{\Delta R_p^2\cos^2\theta+\Delta R_t^2\sin^2\theta}.
\end{equation}

Let $\Phi$ be the fluence per area perpendicular to the beam. A floor area $A$ intercepts a beam cross-section $A\cos\theta$, so the dose per lit wafer area is $D=\Phi\cos\theta$.

A ray grazing the top of the mask falls by $h$ while advancing $h\tan\theta$. The lit floor therefore has length
\begin{equation}
L=S-h\tan\theta ,
\end{equation}
and ions reach the floor of the gap only if
\begin{equation}
\theta<\theta_{\max}=\arctan(S/h).
\end{equation}
For $\theta\ge\theta_{\max}$ the lit length is zero.

\subsection{Dimensional analysis}

The seven quantities $R_p,\Delta R_p,\Delta R_t,h,S,\Phi,\theta$ involve two dimensions, length and number of ions. Five groups remain:
\begin{equation}
\theta,\quad r=\frac{\Delta R_t}{\Delta R_p},\quad p=\frac{\Delta R_p}{R_p},\quad a=\frac{S}{h},\quad \eta=\frac{h}{R_p}.
\end{equation}
The fluence appears in none of them: $D$ is linear in $\Phi$, and the moments do not depend on it. Scaling $h$ and $S$ together leaves $\theta_{\max}$ unchanged. Shrinking $S$ alone lowers it.

\subsection{Small and grazing tilt}

Expanding about $\theta=0$ gives $\langle z\rangle\simeq R_p(1-\theta^2/2)$, $D\simeq\Phi(1-\theta^2/2)$, $\langle x\rangle\simeq R_p(\theta-\theta^3/6)$ and
\begin{equation}
\sigma_z\simeq\Delta R_p\left[1-\frac{(1-r^2)\theta^2}{2}\right],\qquad
h\tan\theta\simeq h\left(\theta+\frac{\theta^3}{3}\right).
\end{equation}
Thus offset and shadow start linearly, while depth and dose change in second order.

Near grazing incidence put $\theta=\pi/2-g$ with $g\ll1$. Then $\langle z\rangle\simeq R_p(g-g^3/6)$, $D\simeq\Phi(g-g^3/6)$, $\langle x\rangle\simeq R_p(1-g^2/2)$ and
\begin{equation}
\sigma_z\simeq\Delta R_t\left[1+\frac{(r^{-2}-1)g^2}{2}\right],\qquad
h\tan\theta\simeq h\left(\frac1g-\frac g3\right).
\end{equation}

\subsection{Which straggle sets the depth spread?}

For $r\tan\theta\ll1$ the longitudinal term leads, and for $r\tan\theta\gg1$ the transverse one:
\begin{equation}
\sigma_z\simeq\Delta R_p\cos\theta\left(1+\frac{r^2\tan^2\theta}{2}\right),\qquad
\sigma_z\simeq\Delta R_t\sin\theta\left(1+\frac{\cot^2\theta}{2r^2}\right).
\end{equation}
The two contributions to $\sigma_z^2$ are equal at $\theta_c=\arctan(1/r)$. At $r=1$ the spread does not depend on tilt. For $r<1$ it falls with tilt, and for $r>1$ it rises.

\subsection{When does the surface matter?}

The relative spread is $\sigma_z/\langle z\rangle=p\sqrt{1+r^2\tan^2\theta}$. For $p<1$ it reaches one at
\begin{equation}
\theta_s=\arctan\frac{\sqrt{1-p^2}}{pr}.
\end{equation}
For small $p$ at fixed $r$,
\begin{equation}
\theta_s\simeq\frac{\pi}{2}-pr\left[1+p^2\left(\frac12-\frac{r^2}{3}\right)\right].
\end{equation}
For $p=1-\epsilon$ with $\epsilon\ll1$ and $\epsilon\ll r^2$,
\begin{equation}
\theta_s\simeq\frac{\sqrt{2\epsilon}}{r}\left[1+\frac{3\epsilon}{4}-\frac{2\epsilon}{3r^2}\right].
\end{equation}
For $p>1$ the spread exceeds the mean depth at every tilt.

If the depth distribution is Gaussian, the part of the unbounded profile lying above the surface is
\begin{equation}
f=\frac12\,\mathrm{erfc}\!\left(\frac{\langle z\rangle}{\sqrt2\,\sigma_z}\right).
\end{equation}

\subsection{Narrow and wide gaps}

For $a\ll1$ and $a\gg1$ respectively,
\begin{equation}
\theta_{\max}\simeq a-\frac{a^3}{3},\qquad
\theta_{\max}\simeq\frac{\pi}{2}-\frac1a+\frac{1}{3a^3}.
\end{equation}
The regimes meet at $S=h$, where $\theta_{\max}=\pi/4$. The gap also limits the offset, since $\theta<\theta_{\max}$ implies
\begin{equation}
\langle x\rangle<\frac{R_pS}{\sqrt{S^2+h^2}} .
\end{equation}

Just below the maximum tilt let $\delta=\theta_{\max}-\theta$. Then
\begin{equation}
L\simeq h(1+a^2)\,\delta\,(1-a\delta).
\end{equation}
The number of ions reaching the floor per unit edge length is $M=DL=\Phi(S\cos\theta-h\sin\theta)$, or
\begin{equation}
M=\Phi\sqrt{S^2+h^2}\,\sin(\theta_{\max}-\theta).
\end{equation}
The supply thus vanishes linearly at $\theta_{\max}$, although the dose on the remaining lit strip stays finite.

\subsection{Shadow against offset}

The shadow divided by the offset is $\eta/\cos\theta$ for $\theta>0$. If $\eta<1$, the two are equal at $\theta_h=\arccos\eta$. This is $\pi/2-\eta-\eta^3/6$ for small $\eta$, and $\sqrt{2\epsilon}\,(1+\epsilon/12)$ for $\eta=1-\epsilon$ with $\epsilon\ll1$. If $\eta>1$, the shadow exceeds the offset at every nonzero tilt.

\subsection{Numbers for an In halo at 30 degrees}

Take a model $n$-channel transistor with an In halo. The assumed implant parameters are $R_p=$ 40 nm, $\Delta R_p=$ 12 nm, $\Delta R_t=$ 9 nm and $\Phi=$ 2 × 10¹³ cm$^{-2}$. The assumed geometry is $h=$ 100 nm and $S=$ 90 nm. The table compares the full formulas with the two-term expansions at small tilt.

\begin{center}
\begin{tabular}{lll}
Quantity & Full formula & Two terms \\
\hline
Mean depth (nm) & 34.6 & 34.5 \\
Depth spread (nm) & 11.3 & 11.3 \\
Lateral offset (nm) & 20.0 & 20.0 \\
Shadow (nm) & 57.7 & 57.1 \\
Wafer dose (cm$^{-2}$) & 1.73 × 10¹³ & 1.73 × 10¹³ \\
\end{tabular}
\end{center}

Among these rows the shadow has the largest relative deviation.

The maximum tilt is 42.0 degrees. The narrow-gap expansion gives 37.6 degrees and the wide-gap expansion 52.5 degrees, so this geometry calls for the full arctangent. The lit strip is 32.3 nm long, and the expansion about $\theta_{\max}$ gives 30.7 nm. The floor receives 5.59 × 10⁷ ions per cm of edge, which is 31.0 percent of the supply at normal incidence.

The other crossovers lie at $\theta_c=$ 53.1 degrees and $\theta_s=$ 76.7 degrees, both above $\theta_{\max}$. Throughout the permitted window, then, the longitudinal straggle contributes more to $\sigma_z^2$ than the transverse one, and the mean depth exceeds the spread. With a Gaussian profile, the part above the surface at the chosen tilt is 0.111 percent.

Here $\eta=$ 2.50, so the shadow exceeds the offset at every nonzero tilt. At the chosen tilt the gap must be wider than 57.7 nm for this mask height. Conversely, the mask must be lower than 156 nm for this gap.